# In-Plane Momentum and the Limits of the Tsu-Esaki Integral: test program

```python
"""
Result under test: for unequal well and barrier masses, conserved in-plane
momentum changes the barrier seen by longitudinal motion to
    V_eff = V - E_par * (1 - m_w/m_b),
so transmission depends on E_long and E_par separately and the Tsu-Esaki
single integral is approximate. It is exact for equal parabolic masses.
E_par = hbar^2 k^2/(2 m_w), E_long = E_total - E_par, both in the emitter.
Lengths are nm, energies eV, masses units of the free-electron mass.
The wave function and its derivative divided by mass are continuous.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, eye, kron, lil_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import expit

Q, HBAR, M0 = const.e, const.hbar, const.m_e
HB = HBAR**2 / (2 * M0 * Q) * 1e18       # hbar^2/(2 m0), eV nm^2
KB = const.k / Q
M_W, M_B = 0.067, 0.100
V0, WELL, BARRIER, E_F = 0.30, 5.0, 3.0, 0.050
KT = KB * 300.0


def double_barrier(mw=M_W, mb=M_B, b=BARRIER):
    return [(b, V0, mb), (WELL, 0.0, mw), (b, V0, mb)]


def transmission(e_long, e_par, layers, mc=M_W, bias=0.0, step=0.5):
    """Propagate wave and derivative/mass from collector to emitter."""
    e_long, e_par = np.broadcast_arrays(e_long, e_par)
    total, k2 = e_long + e_par, mc * e_par / HB
    length = sum(layer[0] for layer in layers)
    k_out = np.sqrt(mc * (e_long + bias) / HB)
    k_in = np.sqrt(mc * e_long / HB)
    psi = np.ones(e_long.shape, complex)
    flux = 1j * k_out / mc
    z = length
    for thick, height, mass in reversed(layers):
        n = 1 if bias == 0 else int(np.ceil(thick / step - 1e-9))
        d = thick / n
        for _ in range(n):
            v = height - bias * (z - d / 2) / length
            q = np.sqrt(mass * (total - v) / HB - k2 + 1e-13j)
            ph = np.exp(1j * q * d)
            c, s = (ph + 1 / ph) / 2, (ph - 1 / ph) / 2j
            psi, flux = (c * psi - mass / q * s * flux,
                         q / mass * s * psi + c * flux)
            z -= d
    incoming = (psi + flux * mc / (1j * k_in)) / 2
    return k_out / k_in / np.abs(incoming)**2


def transmission_ode(e_long, e_par, layers, bias=0.0):
    """Integrate the wave equation at fixed total energy and momentum."""
    total, k2 = e_long + e_par, M_W * e_par / HB
    length = sum(layer[0] for layer in layers)
    k_out = np.sqrt(M_W * (e_long + bias) / HB)
    k_in = np.sqrt(M_W * e_long / HB)
    y, z = np.array([1.0 + 0j, 1j * k_out / M_W]), length
    for thick, height, mass in reversed(layers):
        def rhs(x, u):
            v = height - bias * x / length
            return [mass * u[1], ((v - total) / HB + k2 / mass) * u[0]]
        y = solve_ivp(rhs, (z, z - thick), y, method="DOP853",
                      rtol=1e-9, atol=1e-11).y[:, -1]
        z -= thick
    incoming = (y[0] + y[1] * M_W / (1j * k_in)) / 2
    return k_out / k_in / abs(incoming)**2


def effective_height(e_par, mb=M_B):
    return V0 - e_par * (1 - M_W / mb)


def single_barrier_formula(e_long, e_par, b, mb=M_B):
    k = np.sqrt(M_W * e_long / HB)
    kap = np.sqrt(mb * (effective_height(e_par, mb) - e_long) / HB)
    r = kap * M_W / (k * mb)
    return 1 / (1 + 0.25 * (r + 1 / r)**2 * np.sinh(kap * b)**2)


def well_level(e_par):
    """Lowest longitudinal level of a well with unlimited barriers."""
    height = effective_height(e_par)

    def mismatch(e):
        k = np.sqrt(M_W * e / HB)
        kap = np.sqrt(M_B * (height - e) / HB)
        return k * np.tan(k * WELL / 2) / M_W - kap / M_B
    top = min(height, HB * (np.pi / WELL)**2 / M_W)
    return brentq(mismatch, 1e-6, top * (1 - 1e-9))


# Single barrier: closed form against direct integration, both mass orders.
for mb in (M_B, 0.045):
    for ep in (0.0, 0.08):
        a = transmission_ode(0.09, ep, [(BARRIER, V0, mb)])
        assert abs(single_barrier_formula(0.09, ep, BARRIER, mb) / a - 1) < 1e-5
gain_heavy = (transmission_ode(0.09, 0.05, [(BARRIER, V0, M_B)])
              / transmission_ode(0.09, 0.0, [(BARRIER, V0, M_B)]))
gain_light = (transmission_ode(0.09, 0.05, [(BARRIER, V0, 0.045)])
              / transmission_ode(0.09, 0.0, [(BARRIER, V0, 0.045)]))
assert gain_heavy > 1 > gain_light

# Biased double barrier: stepped potential against the true linear one.
for ez, ep in ((0.03, 0.0), (0.04, 0.08), (0.10, 0.03)):
    a = transmission_ode(ez, ep, double_barrier(), 0.10)
    t = transmission(ez, ep, double_barrier(), bias=0.10, step=0.25)
    assert abs(t / a - 1) < 0.01

# Exponent slope: subtract two thick barriers to remove the prefactor.
def log_slope(b):
    d = 1e-4
    up = transmission(0.09, d, [(b, V0, M_B)])
    down = transmission(0.09, -d, [(b, V0, M_B)])
    return np.log(up / down) / (2 * d)


kappa = np.sqrt(M_B * (V0 - 0.09) / HB)
slope_numeric = (log_slope(20.0) - log_slope(10.0)) / 10.0
slope_formula = (M_B - M_W) / (HB * kappa)
assert abs(slope_numeric / slope_formula - 1) < 1e-3

# Two-dimensional lattice: diagonalize div(1/m grad), periodic in x.
h, box, nx, ep_lattice = 0.05, 21.0, 6, 0.06
nz = int(round(box / h)) - 1
z_node = (np.arange(nz) + 1) * h - box / 2
z_link = (np.arange(nz + 1) + 0.5) * h - box / 2
inside = np.abs(z_link) < WELL / 2
inv_link = np.where(inside, 1 / M_W, 1 / M_B)
v_link = np.where(inside, 0.0, V0)
inv_node = (inv_link[:-1] + inv_link[1:]) / 2
v_node = (v_link[:-1] + v_link[1:]) / 2
off = -HB * inv_link[1:-1] / h**2
h_z = diags([off, 2 * HB * inv_node / h**2 + v_node, off], [-1, 0, 1])
dx = 1 / np.sqrt(M_W * ep_lattice / HB)  # first lattice mode has k^2=1/dx^2
lap = lil_matrix((nx, nx))
for i in range(nx):
    lap[i, i] = 2 / dx**2
    lap[i, (i + 1) % nx] = lap[i, (i - 1) % nx] = -1 / dx**2
h_2d = kron(h_z, eye(nx)) + kron(diags(HB * inv_node), lap)
start = np.random.default_rng(1).normal(size=nz * nx)
levels = np.sort(eigsh(h_2d.tocsc(), k=4, sigma=0, v0=start,
                       return_eigenvectors=False))
lattice_long = levels[1] - ep_lattice
assert abs(levels[0] - well_level(0.0)) < 1e-4
assert abs(lattice_long - well_level(ep_lattice)) < 1e-4

# Level shift against the probability inside the barriers.
_, vec = eigsh(h_z.tocsc(), k=1, sigma=0, v0=np.ones(nz))
outside_node = 1 - (inside[:-1].astype(float) + inside[1:]) / 2
p_barrier = np.sum(vec[:, 0]**2 * outside_node) / np.sum(vec[:, 0]**2)
gamma = (1 - M_W / M_B) * p_barrier
gamma_numeric = -(well_level(1e-3) - well_level(-1e-3)) / 2e-3
assert abs(gamma / gamma_numeric - 1) < 0.01
m_subband = 1 / ((1 - p_barrier) / M_W + p_barrier / M_B)


def resonance(e_par):
    e = np.linspace(well_level(e_par) - 0.03, well_level(e_par) + 0.03, 12001)
    t = transmission(e, e_par, double_barrier())
    return e[np.argmax(t)], np.sum(t > t.max() / 2) * (e[1] - e[0])


res0, width0 = resonance(0.0)
res50, width50 = resonance(0.05)


def prefactor(mass):
    """Current density in kA/cm^2 per eV^2 of double energy integral."""
    return Q**3 * mass * M0 / (2 * np.pi**2 * HBAR**3) * 1e-7


def currents(bias, kt=KT, mw=M_W, mb=M_B, step=0.5, n_long=1400):
    """Full integral, Tsu-Esaki reduction, mean-in-plane-energy estimate."""
    layers, top = double_barrier(mw, mb), E_F + 14 * kt
    ez = (np.arange(n_long) + 0.5) * top / n_long
    x, w = np.polynomial.legendre.leggauss(28)
    ep, w = (x + 1) * top / 2, w * top / 2
    total = ez[:, None] + ep
    window = expit((E_F - total) / kt) - expit((E_F - bias - total) / kt)
    supply = kt * (np.logaddexp(0, (E_F - ez) / kt)
                   - np.logaddexp(0, (E_F - bias - ez) / kt))
    mean_par = (window * ep) @ w / (window @ w)
    opts = dict(layers=layers, mc=mw, bias=bias, step=step)
    full = np.sum((transmission(ez[:, None], ep[None, :], **opts) * window) @ w)
    reduced = np.sum(transmission(ez, 0.0, **opts) * supply)
    mean = np.sum(transmission(ez, mean_par, **opts) * supply)
    return np.array([full, reduced, mean]) * prefactor(mw) * top / n_long


# Equal masses: the reduction must agree with the double integral.
equal = currents(0.10, mb=M_W)
assert abs(equal[0] / equal[1] - 1) < 1e-5

# State counting: Cartesian momentum integral against energy integral.
one = [(BARRIER, V0, M_B)]
top = E_F + 14 * KT
x, w = np.polynomial.legendre.leggauss(40)
k, wk = (x + 1) / 2 * np.sqrt(M_W * top / HB), w / 2 * np.sqrt(M_W * top / HB)
kx, ky, kz = np.meshgrid(k, k, k, indexing="ij")
weight = wk[:, None, None] * wk[None, :, None] * wk[None, None, :]
ep3, ez3 = HB * (kx**2 + ky**2) / M_W, HB * kz**2 / M_W
speed = HBAR * kz * 1e9 / (M_W * M0)
cart = np.sum(weight * speed * transmission(ez3, ep3, one)
              * expit((E_F - ez3 - ep3) / KT))
j_cart = 2 * Q / (2 * np.pi)**3 * 4 * cart * 1e27 * 1e-7
ez = (np.arange(3000) + 0.5) * top / 3000
ep, we = (x + 1) * top / 2, w * top / 2
j_energy = prefactor(M_W) * top / 3000 * np.sum(
    (transmission(ez[:, None], ep[None, :], one)
     * expit((E_F - ez[:, None] - ep) / KT)) @ we)
assert abs(j_cart / j_energy - 1) < 2e-3

# Narrow resonance, nondegenerate emitter: compare the closed ratio.
thick = double_barrier(b=4.0)
ez = np.linspace(0.04, 0.15, 3001)
x, w = np.polynomial.legendre.leggauss(24)
ep, we = (x + 1) * 6 * KT, w * 6 * KT
t_map = transmission(ez[:, None], ep[None, :], thick)
t_zero = transmission(ez, 0.0, thick)
ratio_numeric = (np.sum((t_map * np.exp(-(ez[:, None] + ep) / KT)) @ we)
                 / (KT * np.sum(t_zero * np.exp(-ez / KT))))
area_slope = np.log(np.sum(transmission(ez, 2 * KT, thick))
                    / np.sum(t_zero)) / (2 * KT)
ratio_formula = 1 / (1 - gamma - area_slope * KT)
assert abs(ratio_formula / ratio_numeric - 1) < 0.03  # slope varies slightly

# Device sweep and numerical convergence.
biases = np.arange(1, 14) * 0.02
table = np.array([currents(v) for v in biases])
i_peak = int(np.argmax(table[:, 0]))
v_peak, j_peak = biases[i_peak], table[i_peak, 0]
at_100 = table[4]
assert abs(at_100[2] - at_100[0]) < abs(at_100[1] - at_100[0])
cold = currents(0.10, KB * 77.0)
fine_layer = currents(0.10, step=0.25)[0]
fine_energy = currents(0.10, n_long=2800)[0]
layer_shift = 100 * (fine_layer / at_100[0] - 1)
energy_shift = 100 * (fine_energy / at_100[0] - 1)
assert abs(layer_shift) < 1 and abs(energy_shift) < 1

# Sizes of neglected effects, using rough typical material inputs.
gap_w, gap_b, eps_r, mobility = 1.5, 1.9, 12.0, 5000.0
mw_np = M_W * (1 + res0 / gap_w)
mb_np = M_B * (1 - (V0 - res0) / gap_b)
nonpar = currents(0.10, mw=mw_np, mb=mb_np)
density = ((M_W / HB)**1.5 / (2 * np.pi**2)
           * quad(lambda e: np.sqrt(e) * expit((E_F - e) / KT), 0, 1,
                  epsabs=1e-12, limit=200)[0] * 1e21)
field = v_peak / (2 * BARRIER + WELL) * 10
sheet = j_peak * 1e7 / Q * HBAR / (width0 / 2 * Q)
eps = eps_r * const.epsilon_0
charge_shift = Q * sheet * (BARRIER + WELL / 2) * 1e-9 / (2 * eps) * 1e3
depletion = eps * (field * 1e8)**2 / (2 * Q * density * 1e6) * 1e3
broadening = HBAR / (mobility * 1e-4 * M_W * M0) * 1e3

print(f"well, barrier mass: {M_W:.3f}, {M_B:.3f} m0")
print(f"well, barrier width: {WELL:.1f}, {BARRIER:.1f} nm")
print(f"offset, Fermi energy: {V0:.2f}, {E_F:.3f} eV")
print(f"kT at 300 K: {KT*1e3:.2f} meV")
print(f"V_eff at E_par=50 meV: {effective_height(0.05)*1e3:.1f} meV")
print("single barrier, E_long=90 meV, E_par 0 -> 50 meV:")
print(f" T at E_par=0: {single_barrier_formula(0.09, 0, BARRIER):.5f}")
print(f" T at E_par=50 meV: {single_barrier_formula(0.09, .05, BARRIER):.5f}")
print(f" T ratio, barrier mass 0.100 m0: {gain_heavy:.4f}")
print(f" T ratio, barrier mass 0.045 m0: {gain_light:.4f}")
print(f"decay constant at 90 meV: {kappa:.4f} 1/nm")
print(f"log-T slope per nm, numeric: {slope_numeric:.4f} 1/(eV nm)")
print(f"log-T slope per nm, formula: {slope_formula:.4f} 1/(eV nm)")
print(f"isolated-well level, E_par=0: {well_level(0)*1e3:.2f} meV")
print(f"same level, E_par=60 meV: {well_level(.06)*1e3:.2f} meV")
print(f"same from 2D lattice: {lattice_long*1e3:.2f} meV")
print(f"barrier probability: {p_barrier:.4f}")
print(f"gamma, probability / level slope: {gamma:.5f} / {gamma_numeric:.5f}")
print(f"subband mass: {m_subband:.5f} m0")
print(f"diode resonance, E_par=0: {res0*1e3:.2f} meV")
print(f"diode resonance, E_par=50 meV: {res50*1e3:.2f} meV")
print(f"full width, E_par=0: {width0*1e3:.3f} meV")
print(f"full width, E_par=50 meV: {width50*1e3:.3f} meV")
print("narrow resonance test: 4 nm barriers, 300 K, nondegenerate")
print(f" area slope s: {area_slope:.3f} 1/eV; s*kT: {area_slope*KT:.4f}")
print(f" J/J_TE, integral: {ratio_numeric:.4f}")
print(f" J/J_TE, formula: {ratio_formula:.4f}")
print(f"equal masses, 0.10 V, J/J_TE: {equal[0]/equal[1]:.7f}")
print(f"k-space / energy integral: {j_cart/j_energy:.6f}")
print("300 K: bias V; full, Tsu-Esaki, mean-E_par kA/cm2; full/TE")
for v, row in zip(biases, table):
    print(f" {v:.2f}; {row[0]:.2f}, {row[1]:.2f}, {row[2]:.2f};"
          f" {row[0]/row[1]:.4f}")
print(f"largest tabulated full J: {j_peak:.2f} kA/cm2 = {j_peak*1e7:.3e} A/m2")
print(f"bias at largest tabulated J: {v_peak:.2f} V; field: {field:.3f} MV/cm")
print(f"77 K, 0.10 V: full {cold[0]:.2f}, TE {cold[1]:.2f} kA/cm2;"
      f" ratio {cold[0]/cold[1]:.4f}")
print(f"mesh shifts, layer/energy: {layer_shift:.4f}/{energy_shift:.4f} %")
print(f"rough gaps: {gap_w:.1f}, {gap_b:.1f} eV; permittivity: {eps_r:.0f}")
print(f"frozen nonparabolic masses: {mw_np:.4f}, {mb_np:.4f} m0")
print(f" their full J, full/TE at 0.10 V: {nonpar[0]:.2f} kA/cm2,"
      f" {nonpar[0]/nonpar[1]:.4f}")
print(f"contact electron density: {density:.3e} cm^-3")
print(f"overestimate from zero-bias width, well charge: {sheet*1e-4:.2e} cm^-2; shift: {charge_shift:.1f} mV")
print(f"collector drop if fully depleted (underestimate): {depletion:.1f} mV")
print(f"rough mobility: {mobility:.0f} cm2/Vs; hbar/tau: {broadening:.2f} meV")
print(f"applied energy / well gap: {v_peak/gap_w:.3f}")
print("all tests passed")
```

Output:

```
well, barrier mass: 0.067, 0.100 m0
well, barrier width: 5.0, 3.0 nm
offset, Fermi energy: 0.30, 0.050 eV
kT at 300 K: 25.85 meV
V_eff at E_par=50 meV: 283.5 meV
single barrier, E_long=90 meV, E_par 0 -> 50 meV:
 T at E_par=0: 0.04334
 T at E_par=50 meV: 0.05241
 T ratio, barrier mass 0.100 m0: 1.2093
 T ratio, barrier mass 0.045 m0: 0.8037
decay constant at 90 meV: 0.7424 1/nm
log-T slope per nm, numeric: 1.1667 1/(eV nm)
log-T slope per nm, formula: 1.1667 1/(eV nm)
isolated-well level, E_par=0: 79.82 meV
same level, E_par=60 meV: 77.59 meV
same from 2D lattice: 77.60 meV
barrier probability: 0.1091
gamma, probability / level slope: 0.03599 / 0.03598
subband mass: 0.06950 m0
diode resonance, E_par=0: 79.52 meV
diode resonance, E_par=50 meV: 77.65 meV
full width, E_par=0: 1.915 meV
full width, E_par=50 meV: 2.215 meV
narrow resonance test: 4 nm barriers, 300 K, nondegenerate
 area slope s: 3.960 1/eV; s*kT: 0.1024
 J/J_TE, integral: 1.1599
 J/J_TE, formula: 1.1606
equal masses, 0.10 V, J/J_TE: 0.9999998
k-space / energy integral: 1.000000
300 K: bias V; full, Tsu-Esaki, mean-E_par kA/cm2; full/TE
 0.02; 17.80, 15.62, 17.65; 1.1390
 0.04; 35.35, 31.01, 35.07; 1.1401
 0.06; 52.03, 45.58, 51.62; 1.1415
 0.08; 66.43, 58.15, 65.93; 1.1424
 0.10; 76.12, 66.74, 75.60; 1.1405
 0.12; 76.84, 68.15, 76.52; 1.1276
 0.14; 58.22, 55.63, 59.00; 1.0466
 0.16; 9.95, 9.27, 9.74; 1.0727
 0.18; 7.63, 6.26, 7.49; 1.2190
 0.20; 8.21, 6.64, 8.04; 1.2363
 0.22; 9.70, 7.83, 9.50; 1.2399
 0.24; 12.00, 9.68, 11.75; 1.2395
 0.26; 15.19, 12.27, 14.88; 1.2374
largest tabulated full J: 76.84 kA/cm2 = 7.684e+08 A/m2
bias at largest tabulated J: 0.12 V; field: 0.109 MV/cm
77 K, 0.10 V: full 50.48, TE 46.95 kA/cm2; ratio 1.0753
mesh shifts, layer/energy: -0.0527/-0.0001 %
rough gaps: 1.5, 1.9 eV; permittivity: 12
frozen nonparabolic masses: 0.0706, 0.0884 m0
 their full J, full/TE at 0.10 V: 93.30 kA/cm2, 1.0781
contact electron density: 1.187e+18 cm^-3
overestimate from zero-bias width, well charge: 3.30e+11 cm^-2; shift: 13.7 mV
collector drop if fully depleted (underestimate): 33.2 mV
rough mobility: 5000 cm2/Vs; hbar/tau: 3.46 meV
applied energy / well gap: 0.080
all tests passed
```
